# When and why COHSEX overestimates gap corrections relative to G0W0: a numerical check

```python
# Result under test: for a semiconductor with a plasmon-pole W,
#   gap correction (G0W0) ~ [gap correction (COHSEX) - K] / (1 + lam),
# lam = sum_m a_nm/Omega^2 (gives Z), K = K_v - K_c (interband term),
# K_n = sum_m a_nm (e_m - e_n)/Omega^2, a_nm = plasmon coupling weights.
# The part called interband sums over all m, intraband transitions included.
# Model: half-filled dimerized ring, hoppings t1 > t2, site interaction
# U*s^|j|, static dielectric constant eps, plasmon pole Omega. Energies in eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

N = 120
U, s, eps, Omega = 10.0, 0.6, 5.0, 16.0
screened_part = 1.0 - 1.0 / eps
omega_p = Omega * np.sqrt(screened_part)
site = np.arange(N)
separation = np.abs(site[:, None] - site[None, :])
separation = np.minimum(separation, N - separation)
V_bare = U * s ** separation
Q = 2 * np.pi * site / N
v_Q = U * (1 - s**2) / (1 - 2 * s * np.cos(Q) + s**2)


class Chain:
    def __init__(self, t1, t2):
        H = np.zeros((N, N))
        for j in range(N):
            hop = t1 if j % 2 == 0 else t2
            H[j, (j + 1) % N] = H[(j + 1) % N, j] = -hop
        self.e, self.phi = np.linalg.eigh(H)
        self.occ = site < N // 2
        self.v, self.c = N // 2 - 1, N // 2
        self.gap = self.e[self.c] - self.e[self.v]
        filled = self.phi[:, self.occ]
        self.rho = filled @ filled.T
        self.vweight = {}
        self.a = {}
        for n in (self.v, self.c):
            pair = self.phi[:, n][:, None] * self.phi
            M2 = np.abs(np.fft.fft(pair, axis=0)) ** 2
            self.vweight[n] = v_Q @ M2 / N
            self.a[n] = self.vweight[n] * omega_p**2 / (2 * Omega)

    def expect(self, A, n):
        return self.phi[:, n] @ A @ self.phi[:, n]

    def exchange(self, n):
        return self.expect(-self.rho * V_bare, n)

    def sigma_c(self, n, w):
        shift = np.where(self.occ, Omega, -Omega)
        return np.sum(self.a[n] / (w - self.e + shift))

    def slope(self, n, w):
        shift = np.where(self.occ, Omega, -Omega)
        return -np.sum(self.a[n] / (w - self.e + shift) ** 2)

    def cohsex_matrix(self):
        W_static = V_bare / eps
        hole = 0.5 * np.diag(W_static - V_bare)
        return -self.rho * W_static + np.diag(hole)

    def static_gap(self):
        A = self.cohsex_matrix()
        return self.expect(A, self.c) - self.expect(A, self.v)

    def dynamic_gap(self):
        val = [self.exchange(n) + self.sigma_c(n, self.e[n])
               for n in (self.v, self.c)]
        return val[1] - val[0]

    def K_sum(self):
        k = [np.sum(self.a[n] * (self.e - self.e[n])) / Omega**2
             for n in (self.v, self.c)]
        return k[0] - k[1]

    def Z(self, n):
        return 1 / (1 - self.slope(n, self.e[n]))

    def g0w0_gap(self):
        v_xc = -U / 2
        d = [self.Z(n) * (self.exchange(n) + self.sigma_c(n, self.e[n])
                          - v_xc) for n in (self.v, self.c)]
        return d[1] - d[0]

    def full_solution(self, n):
        # electron state coupled to states with one plasmon added
        big = np.zeros((N + 1, N + 1))
        big[0, 0] = self.e[n] + self.exchange(n) + U / 2
        poles = self.e + np.where(self.occ, -Omega, Omega)
        big[np.arange(1, N + 1), np.arange(1, N + 1)] = poles
        big[0, 1:] = big[1:, 0] = np.sqrt(self.a[n])
        E, vec = np.linalg.eigh(big)
        i = np.argmax(vec[0] ** 2)
        return E[i], vec[0, i] ** 2


t1, t2 = 1.2, 0.2
ch = Chain(t1, t2)
lam = U * screened_part / (2 * Omega)
K_first = lam * (1 - s) * ch.gap

# uniform density: a local xc potential is constant and opens no gap
assert np.allclose(np.diag(ch.rho), 0.5, atol=1e-10)
assert abs(ch.gap - 2 * (t1 - t2)) < 1e-10

# pole formula against the convolution of G and W on the imaginary axis
for n in (ch.v, ch.c):
    for w in (0.0, 0.5):
        def integrand(y):
            G_real = (w - ch.e) / ((w - ch.e) ** 2 + y**2)
            W_c = -omega_p**2 / (y**2 + Omega**2)
            return -np.sum(ch.vweight[n] * G_real) * W_c / np.pi
        numeric = quad(integrand, 0, np.inf, epsabs=1e-10, limit=300)[0]
        assert abs(numeric - ch.sigma_c(n, w)) < 1e-6

# real-space COHSEX against the zeroth order of the pole formula
A = ch.cohsex_matrix()
sign = np.where(ch.occ, 1.0, -1.0)
for n in (ch.v, ch.c):
    zeroth = ch.exchange(n) + np.sum(sign * ch.a[n]) / Omega
    assert abs(zeroth - ch.expect(A, n)) < 1e-9
assert abs(ch.phi[:, ch.v] @ A @ ch.phi[:, ch.c]) < 1e-9

# closed forms of lam and K against explicit sums over states
for n in (ch.v, ch.c):
    assert abs(np.sum(ch.a[n]) / Omega**2 - lam) < 1e-9
assert abs(ch.K_sum() - K_first) < 1e-9

# after first order the remainder must fall as (gap/Omega)^2
remainder, slope_error = [], []
for f in (1 / 8, 1 / 16):
    small = Chain(f * t1, f * t2)
    first = small.static_gap() - lam * (1 - s) * small.gap
    remainder.append(small.dynamic_gap() - first)
    slope_error.append(small.slope(small.v, small.e[small.v]) + lam)
order_ratio = remainder[0] / remainder[1]
assert 3.7 < order_ratio < 4.3
assert 1.8 < slope_error[0] / slope_error[1] < 2.2

# slope by finite difference; full quasiparticle solution by diagonalization
h = 1e-3
e_v = ch.e[ch.v]
fd = (ch.sigma_c(ch.v, e_v + h) - ch.sigma_c(ch.v, e_v - h)) / (2 * h)
assert abs(fd - ch.slope(ch.v, e_v)) < 1e-6
static, dynamic = ch.static_gap(), ch.dynamic_gap()
Z_v, Z_c, g0w0 = ch.Z(ch.v), ch.Z(ch.c), ch.g0w0_gap()
E_v, weight_v = ch.full_solution(ch.v)
E_c, weight_c = ch.full_solution(ch.c)
full_correction = E_c - E_v - ch.gap
assert abs(full_correction - g0w0) < 0.01
assert abs(weight_v - Z_v) < 0.01 and abs(Z_v - Z_c) < 1e-9
interband = static - dynamic
assert interband > 0 and 0 < g0w0 < static

print(f"hoppings t1, t2: {t1:.1f}, {t2:.1f} eV")
print(f"onsite interaction U: {U:.1f} eV; decay factor s: {s:.1f}")
print(f"static dielectric constant: {eps:.1f}")
print(f"plasmon pole Omega: {Omega:.1f} eV; omega_p: {omega_p:.3f} eV")
print(f"sites in ring: {N}")
print(f"starting gap: {ch.gap:.3f} eV; gap/Omega: {ch.gap/Omega:.4f}")
print(f"valence band width: {ch.e[ch.v] - ch.e[0]:.3f} eV")
bare = ch.exchange(ch.c) - ch.exchange(ch.v)
print(f"bare-exchange gap correction: {bare:.4f} eV")
print(f"COHSEX gap correction: {static:.4f} eV")
print(f"dynamic on-shell gap correction (no Z): {dynamic:.4f} eV")
print(f"interband part, all orders: {interband:.4f} eV")
print(f"interband part K, first order: {K_first:.4f} eV")
print(f"lam: {lam:.4f}; 1/(1+lam): {1/(1+lam):.4f}")
print(f"Z at valence edge: {Z_v:.4f}; at conduction edge: {Z_c:.4f}")
print(f"G0W0 gap correction, linearized: {g0w0:.4f} eV")
print(f"G0W0 gap correction, full solution: {full_correction:.4f} eV")
print(f"weight of full solution, valence edge: {weight_v:.4f}")
first_order = (static - K_first) / (1 + lam)
print(f"first-order estimate of G0W0 correction: {first_order:.4f} eV")
print(f"COHSEX minus G0W0: {static - g0w0:.4f} eV")
print(f"  of which Z part: {(1 - Z_v) * dynamic:.4f} eV")
print(f"COHSEX / G0W0 correction: {static / g0w0:.3f}")
print(f"G0W0 gap: {ch.gap + g0w0:.3f} eV; COHSEX gap: {ch.gap+static:.3f} eV")
print(f"remainder ratio on halving gap/Omega: {order_ratio:.3f}")

print("scan at fixed 2 eV gap (energies in eV):")
print("t2, band width, COHSEX, interband, Z, G0W0, COHSEX/G0W0")
for hop in (0.2, 1.0, 3.0):
    x = Chain(hop + 1.0, hop)
    st, dy, gw = x.static_gap(), x.dynamic_gap(), x.g0w0_gap()
    width = x.e[x.v] - x.e[0]
    print(f"{hop:.1f}, {width:.2f}, {st:.4f}, {st-dy:.4f}, "
          f"{x.Z(x.v):.4f}, {gw:.4f}, {st/gw:.3f}")

# Complete set of bands: plane-wave crystal with potential 2*V_G*cos(2 pi x/L)
# One wavevector q only: the sign of static minus dynamic gap depends on q.
beta = const.hbar**2 / (2 * const.m_e * const.e) * 1e20   # eV angstrom^2
L, V_G, q = 3.0, -1.0, 0.3
G = 2 * np.pi / L * np.arange(-12, 12)


def bloch(k):
    H = np.diag(beta * (k + G) ** 2)
    H = H + V_G * (np.eye(len(G), k=1) + np.eye(len(G), k=-1))
    return np.linalg.eigh(H)


e0, c0 = bloch(np.pi / L)
e1, c1 = bloch(np.pi / L + q)
total, two_band, change = [], [], []
for n in (0, 1):
    prob = (c0[:, n] @ c1) ** 2
    D = e1 - e0[n]
    total.append(np.sum(prob * D))
    two_band.append(np.sum((prob * D)[:2]))
    pole = np.where(np.arange(len(G)) == 0, Omega - D, Omega + D)
    change.append(lam * Omega * np.sum(prob * D / pole))
    assert abs(total[n] - beta * q**2) < 1e-8
print(f"plane-wave crystal: period {L:.1f} angstrom, V_G {V_G:.1f} eV, "
      f"q {q:.1f} 1/angstrom")
print(f"its gap: {e0[1] - e0[0]:.3f} eV")
print(f"hbar^2 q^2/2m: {beta * q**2:.4f} eV")
print(f"first moment, all bands, v and c: {total[0]:.4f}, {total[1]:.4f} eV")
print(f"first moment, two lowest bands, v and c: {two_band[0]:.4f}, "
      f"{two_band[1]:.4f} eV")
print(f"static minus dynamic on-shell gap, all bands, this q only, same lam and Omega: "
      f"{change[0] - change[1]:.4f} eV")
print("all good")
```

Running it gives:

```
hoppings t1, t2: 1.2, 0.2 eV
onsite interaction U: 10.0 eV; decay factor s: 0.6
static dielectric constant: 5.0
plasmon pole Omega: 16.0 eV; omega_p: 14.311 eV
sites in ring: 120
starting gap: 2.000 eV; gap/Omega: 0.1250
valence band width: 0.400 eV
bare-exchange gap correction: 5.6351 eV
COHSEX gap correction: 1.1270 eV
dynamic on-shell gap correction (no Z): 0.9561 eV
interband part, all orders: 0.1709 eV
interband part K, first order: 0.2000 eV
lam: 0.2500; 1/(1+lam): 0.8000
Z at valence edge: 0.8098; at conduction edge: 0.8098
G0W0 gap correction, linearized: 0.7743 eV
G0W0 gap correction, full solution: 0.7719 eV
weight of full solution, valence edge: 0.8047
first-order estimate of G0W0 correction: 0.7416 eV
COHSEX minus G0W0: 0.3527 eV
  of which Z part: 0.1819 eV
COHSEX / G0W0 correction: 1.456
G0W0 gap: 2.774 eV; COHSEX gap: 3.127 eV
remainder ratio on halving gap/Omega: 3.965
scan at fixed 2 eV gap (energies in eV):
t2, band width, COHSEX, interband, Z, G0W0, COHSEX/G0W0
0.2, 0.40, 1.1270, 0.1709, 0.8098, 0.7743, 1.456
1.0, 2.00, 0.9073, 0.1445, 0.8217, 0.6267, 1.448
3.0, 6.00, 0.6262, 0.0945, 0.8462, 0.4500, 1.392
plane-wave crystal: period 3.0 angstrom, V_G -1.0 eV, q 0.3 1/angstrom
its gap: 1.998 eV
hbar^2 q^2/2m: 0.3429 eV
first moment, all bands, v and c: 0.3429, 0.3429 eV
first moment, two lowest bands, v and c: 0.3424, 0.3422 eV
static minus dynamic on-shell gap, all bands, this q only, same lam and Omega: -0.0500 eV
all good
```
